\section*{Stress-free pyroelectricity of wurtzite and the thermal-expansion part for GaN}

Consider a wurtzite crystal built of point ions with charges $+q$ and $-q$, in which all bonds keep equal lengths. The $c$ axis is vertical, and upward is the direction from a cation to the anion on its axial bond. One lattice period $c$ contains four planes of ions: cations at heights $0$ and $c/2$, anions at $uc$ and $(1/2+u)c$. Each plane has one ion in a surface cell of area $A=\sqrt3\,a^2/2$. A slab of $N$ periods, of thickness $L=Nc$, lies between two metal plates joined by a wire.

Let $Q$ be the charge on the lower plate per surface cell. In Gaussian units the planar-averaged field at height $z$ is
\begin{equation}
E(z)=\frac{4\pi}{A}\Big(Q+\sum_{z_i<z}q_i\Big).
\end{equation}
The wire makes the voltage zero. An ion at $z_i$ contributes to the field over the remaining distance $L-z_i$, so that
\begin{equation}
0=\int_0^L E\,dz=\frac{4\pi}{A}\Big[QL+\sum_i q_i(L-z_i)\Big].
\end{equation}
The slab is neutral, $\sum_i q_i=0$, and therefore $Q=\sum_i q_iz_i/L$. Each period is neutral too, so its dipole does not depend on its height. It equals
\begin{equation}
qc\left[0+\tfrac12-u-\left(\tfrac12+u\right)\right]=-2quc .
\end{equation}
With $N$ such dipoles and $L=Nc$,
\begin{equation}
Q=-2qu=AP,\qquad P=\frac{-2quc}{Ac}. \label{plate}
\end{equation}
The plate charge depends on the ratio $u$ alone. Stretching the crystal at fixed $u$ sends no charge through the wire, although $P$ changes whenever $A$ does.

The bond lengths now fix $u$. An axial bond has length $uc$. A basal bond spans $a/\sqrt3$ horizontally and $(1/2-u)c$ vertically. Equality of the squared lengths gives
\begin{equation}
u^2c^2=\frac{a^2}{3}+\left(\frac14-u+u^2\right)c^2
\quad\Longrightarrow\quad u=\frac14+\frac{a^2}{3c^2}. \label{u}
\end{equation}
Let the free crystal expand with coefficients $\alpha_a=d\ln a/dT$ and $\alpha_c=d\ln c/dT$. Since $d(a^2/c^2)=2(a^2/c^2)(\alpha_a-\alpha_c)\,dT$, the charge per kelvin and area is
\begin{equation}
\frac1A\frac{dQ}{dT}=-\frac{2q}{A}\frac{du}{dT}
=\frac{4qa^2}{3Ac^2}\,(\alpha_c-\alpha_a). \label{special}
\end{equation}
Heating this crystal moves charge because the two axes expand differently. If $a$ and $c$ were held fixed, $u$ would stay fixed and heating would do nothing. In a real crystal $u$ and the electron distribution also respond to temperature at fixed $a$ and $c$, and a second contribution appears.

For the general case, let the crystal be heated uniformly, without stress and at zero macroscopic field, with electrodes that cover the $c$ faces and stretch with them. For a plate charge density $Q/A$, the field equation $4\pi Q/A=E+4\pi P$ with $E=0$ gives $Q=AP$, in agreement with (\ref{plate}). In SI units both factors $4\pi$ are absent and the result is the same. I define
\begin{equation}
S=AP,\qquad p=\frac1A\frac{dS}{dT}, \label{def}
\end{equation}
where $A$ is the area of a piece of face that moves with the material. This $p$ is the charge delivered per kelvin and per initial area. A superscript $\sigma$ will denote zero stress, and $\varepsilon$ clamped strain.

The difference between $dS$ and $A\,dP$ is $P\,dA$. It can be large, and it depends on the reference from which $P$ is counted. Take the point-ion slab with $q$ equal to the elementary charge, $a=0.319$ nm, $c=0.520$ nm and $u=0.3760$. Stretch $a$ by 0.1\% and $c$ by 0.2\%, and let $u$ become $0.3762$. Solving for the field between the shorted plates gives a change in plate charge of $-0.000400$ elementary charges per cell, which is $-2\,\Delta u$ as (\ref{plate}) requires. With $P$ taken from (\ref{plate}), the product of the initial area and the change in $P$ is $+0.001103$, with the opposite sign. Another reference for $P$ would change this product but not the plate charge.

Symmetry limits the strains that enter. Wurtzite is unchanged by a rotation through $120^\circ$ about $c$, combined if necessary with a translation, and uniform heating preserves this symmetry. The thermal strain must then be the same in all directions of the basal plane, with no shear, so its components per kelvin are $(\alpha_a,\alpha_a,\alpha_c)$. The same rotation relates the responses to strains along the basal axes 1 and 2. Apply a small strain $\varepsilon_1$ along axis 1, then along the axes turned by $120^\circ$ and $240^\circ$. Each of the three produces the same $dS$. Their average is an isotropic strain $\varepsilon_1/2$ along both 1 and 2, because the average of $\cos^2$ and of $\sin^2$ over the three angles is $1/2$ and that of $\sin\cos$ is zero. By linearity
\begin{equation}
e_{31}\varepsilon_1=\tfrac12(e_{31}+e_{32})\varepsilon_1
\quad\Longrightarrow\quad e_{32}=e_{31}.
\end{equation}
Here the proper piezoelectric constants are
\begin{equation}
e_{3j}=\frac1A\left(\frac{\partial S}{\partial\varepsilon_j}\right)_{T,E=0},\qquad j=1,2,3, \label{e}
\end{equation}
with the atoms inside the cell free to relax.

That relaxation is what makes $S$ a function of $a$, $c$ and $T$. At given values of these three, the internal coordinate minimises the free energy $F(a,c,u,T)$:
\begin{equation}
F_u=0,\quad F_{uu}>0,\qquad
\left(\frac{\partial u}{\partial T}\right)_{a,c}=-\frac{F_{uT}}{F_{uu}}. \label{relax}
\end{equation}
The last relation follows by differentiating $F_u=0$ with respect to $T$ at fixed $a$ and $c$, which gives $F_{uu}\,\partial u/\partial T+F_{uT}=0$. The clamped coefficient,
\begin{equation}
p^{\varepsilon}=\frac1A\left(\frac{\partial S}{\partial T}\right)_{a,c},
\end{equation}
thus includes the motion of $u$: the cell is clamped, the atoms are not. It also includes any change of the dipole caused by thermal vibration about the mean positions. Nothing below depends on how these parts divide, provided that the crystal stays in equilibrium and $S$ is smooth. A phase transition within the temperature interval would break this condition.

Along the path of zero stress, $a$ and $c$ follow the free expansion, and the chain rule gives
\begin{equation}
\frac{dS}{dT}=\left(\frac{\partial S}{\partial T}\right)_{a,c}
+\frac{\partial S}{\partial\ln a}\,\alpha_a
+\frac{\partial S}{\partial\ln c}\,\alpha_c .
\end{equation}
A change $d\ln a$ is a strain along both 1 and 2, so $\partial S/\partial\ln a=A(e_{31}+e_{32})=2Ae_{31}$. A change $d\ln c$ is a strain along 3, so $\partial S/\partial\ln c=Ae_{33}$. Division by $A$ yields
\begin{equation}
p^{\sigma}=p^{\varepsilon}+2e_{31}\alpha_a+e_{33}\alpha_c . \label{main}
\end{equation}
The factor 2 counts the two basal directions. All quantities are taken at the same temperature, and the constants are isothermal. The opening case has $p^\varepsilon=0$ and $2e_{31}=-e_{33}=-4qa^2/(3Ac^2)$, with which (\ref{main}) returns (\ref{special}).

The expansion part can also be reached through stress. Heat the clamped crystal by $dT$, then release it. The release adds the strains $\eta=\alpha_a\,dT$ in the plane and $\varepsilon_3=\alpha_c\,dT$ along $c$, and changes the stresses by
\begin{equation}
\sigma_1=(c_{11}+c_{12})\eta+c_{13}\varepsilon_3,\qquad
\sigma_3=2c_{13}\eta+c_{33}\varepsilon_3, \label{stress}
\end{equation}
with elastic constants at fixed $T$ and zero field. If $d_{31}$ and $d_{33}$ give the plate charge per area and stress, the release delivers
\begin{align}
2d_{31}\sigma_1+d_{33}\sigma_3
&=2\left[d_{31}(c_{11}+c_{12})+d_{33}c_{13}\right]\eta\nonumber\\
&\quad+\left[2d_{31}c_{13}+d_{33}c_{33}\right]\varepsilon_3 .
\end{align}
The brackets are $e_{31}$ and $e_{33}$, since they multiply the strains in the charge at fixed temperature. The expansion part is therefore the piezoelectric charge set free when the thermal stress of the clamped crystal is removed.

If the change of $P$ itself is wanted, the area must be differentiated. From $P=S/A$ and $d\ln A/dT=2\alpha_a$,
\begin{equation}
\frac{dP}{dT}=\frac1A\frac{dS}{dT}-\frac{S}{A^2}\frac{dA}{dT}
=p^\sigma-2\alpha_aP . \label{improper}
\end{equation}
In the same way $A\propto(1+\varepsilon_1)(1+\varepsilon_2)$ gives, at zero initial strain,
\begin{equation}
e_{31}=\frac{\partial P}{\partial\varepsilon_1}+P,\qquad
e_{33}=\frac{\partial P}{\partial\varepsilon_3}. \label{proper}
\end{equation}
A table that lists $\partial P/\partial\varepsilon_1$ must be corrected by $P$ before its entry is used in (\ref{main}). The bulk polarisation of a periodic crystal is defined up to a multiple of the elementary charge $e$ times a lattice vector divided by the cell volume. Along $c$ this is $ec/(Ac)=e/A$. Replacing $P$ by $P+ne/A$ adds the constant $ne$ to $S$ and leaves $p^\sigma$, $p^\varepsilon$ and both $e_{3j}$ unchanged, whereas $dP/dT$ shifts by $-2\alpha_ane/A$. A current in a wire cannot depend on the choice of $n$, which is why the proper constants belong in (\ref{main}).

The opening case suggests separating expansion into volume and shape. Let $\bar\alpha=(2\alpha_a+\alpha_c)/3$ and $\delta=\alpha_c-\alpha_a$. Then $\alpha_a=\bar\alpha-\delta/3$ and $\alpha_c=\bar\alpha+2\delta/3$, and
\begin{align}
2e_{31}\alpha_a+e_{33}\alpha_c
&=2e_{31}\left(\bar\alpha-\tfrac13\delta\right)+e_{33}\left(\bar\alpha+\tfrac23\delta\right)\nonumber\\
&=(2e_{31}+e_{33})\,\bar\alpha+\tfrac23(e_{33}-e_{31})\,\delta . \label{split}
\end{align}
If all bonds stay equal in length and the ionic charges are fixed, uniform scaling leaves $u$ in (\ref{u}) unchanged and the first term vanishes. In a crystal whose axial and basal bonds differ in length or in stiffness it need not vanish. If $\alpha_a=\alpha_c$, it is all that remains.

A model with free internal motion puts (\ref{main}) to a test. Let $b_1=uc$ and $b_2$ be the axial and basal bond lengths, and let the free energy per four-atom cell be
\begin{align}
F={}&2M(b_1,r_1)+6M(b_2,r_2)+4G(w_1)+8G(w_2)\nonumber\\
&+12K\left[(\cos\theta_1+\tfrac13)^2+(\cos\theta_2+\tfrac13)^2\right],\\
M(b,r)={}&D\left[1-e^{-\beta(b-r)}\right]^2,\nonumber\\
G(w)={}&\tfrac12w+k_BT\ln\left(1-e^{-w/k_BT}\right).\nonumber
\end{align}
The bond angles obey $\cos\theta_1=(u-\frac12)c/b_2$ and $\cos\theta_2=1-a^2/(2b_2^2)$. The round parameters are $D=2.2$ eV, $\beta=17$ nm$^{-1}$, $K=0.9$ eV, $r_1=0.1955$ nm and $r_2=0.1950$ nm. The oscillator quanta soften as bonds lengthen: $w_1=0.060\,(b_1/b_0)^{-4.5}$ eV and $w_2=0.045\,(b_2/b_0)^{-6}$ eV, with $b_0=0.195$ nm. The charge function is
\begin{equation}
S=-2e\left[2.7\left(u-\tfrac38\right)+0.12\left(c/a-\sqrt{8/3}\right)\right],
\end{equation}
whose second term stands for an electronic response at fixed $u$.

Relaxing $a$, $c$ and $u$ together 0.2 K above and below 300 K gives $p^\sigma=0.768\ \mu$C/(m$^2$K) directly. Separate calculations give $p^\varepsilon=1.263\ \mu$C/(m$^2$K) from relaxing $u$ alone, $e_{31}=-0.4750$ and $e_{33}=0.9397$ C/m$^2$ from small strains at 300 K, and $\alpha_a=11.61$ and $\alpha_c=11.21$ in $10^{-6}$/K from the free cell. The last four make an expansion part of $-0.494\ \mu$C/(m$^2$K), and the sum with $p^\varepsilon$ is again $0.768$, all computed before rounding. In this model the clamped part is the larger one and decides the sign. The combination $2e_{31}+e_{33}$ is $-0.010$ C/m$^2$, about 1\% of $e_{33}$ in size, as expected when the axial and basal bonds are nearly equal in both length and stiffness. It vanishes for identical bonds and grows to $+0.20$ C/m$^2$ if $D$ of the axial bond is raised by 10\%. Even at 1\% it gives a volume term of $-0.118\ \mu$C/(m$^2$K), a quarter of the expansion part, because $\bar\alpha$ is much larger than $|\delta|$. The parameters were not fitted to any material, and the size and sign of $p^\varepsilon$ follow from the chosen oscillators: twelve identical ones with $w=0.050\,(b/b_0)^{-5.5}$ eV, shared equally among the eight bonds, give $p^\varepsilon=-0.123$ and $p^\sigma=-0.041\ \mu$C/(m$^2$K).

As rough inputs for GaN I take $e_{31}=-0.34$ and $e_{33}=0.67$ C/m$^2$, both treated as proper for illustration, with $\alpha_a=5.6\times10^{-6}$ and $\alpha_c=3.2\times10^{-6}$ per kelvin. These often quoted expansion coefficients are averages over several hundred kelvin above room temperature; values at 300 K appear to be less anisotropic, nearer the second choice below. The two terms are
\begin{align}
2e_{31}\alpha_a&=2(-0.34)(5.6)=-3.81\ \mu\mathrm{C/(m^2K)},\nonumber\\
e_{33}\alpha_c&=(0.67)(3.2)=+2.14\ \mu\mathrm{C/(m^2K)},
\end{align}
where the factor $10^{-6}$ has gone into the unit. Their sum is
\begin{equation}
(p^\sigma-p^\varepsilon)_{\rm GaN}\approx-1.7\ \mu\mathrm{C/(m^2K)}=-0.17\ \mathrm{nC/(cm^2K)} .
\end{equation}
In the form (\ref{split}), the volume term is $(-0.01)(4.8)=-0.05$ and the shape term $\frac23(1.01)(-2.4)=-1.62\ \mu$C/(m$^2$K). With these inputs the expansion part comes almost wholly from the faster expansion of the basal plane. The value $-0.34$ is, however, often tabulated as $\partial P/\partial\varepsilon_1$ on the zinc-blende reference. Corrected by (\ref{proper}) with a rough $P=-0.03$ C/m$^2$ it becomes $e_{31}=-0.37$, the sum becomes $-2.0$ and the volume term $-0.34\ \mu$C/(m$^2$K).

The cancellation makes the sum sensitive. An error of 0.1 C/m$^2$ in $e_{31}$ changes it by $2(0.1)(5.6)=1.1\ \mu$C/(m$^2$K), two thirds of its size. The same error changes $2e_{31}+e_{33}$ by 0.2 C/m$^2$, so the near absence of a volume term is a property of the chosen inputs and is not established for GaN to that accuracy. Taken alone, this error leaves the sign of the sum unchanged and moves its value between about $-0.5$ and $-2.8\ \mu$C/(m$^2$K). The expansion coefficients matter as much. With the less anisotropic choice $\alpha_a=4.0$ and $\alpha_c=3.5$ in $10^{-6}$/K, the same piezoelectric constants give only $-0.4\ \mu$C/(m$^2$K), and with equal coefficients they would leave almost nothing. For the less anisotropic choice, an error of 0.1 C/m$^2$ in $e_{31}$ is enough to reverse the sign. The size and sign of the sum therefore require accurate piezoelectric constants as well as expansion data for the temperature in question.

The expansion part is not the whole coefficient of GaN. The missing $p^\varepsilon$ requires the lattice dynamics of the clamped crystal, but the internal shift that would rival the expansion part is easily found. With a rough Born effective charge of $2.7e$, a change $du$ at fixed cell gives $dS=-2(2.7e)\,du$. For $a=0.319$ nm, $e/A=1.818$ C/m$^2$, and equal magnitudes require
\begin{equation}
\left|\frac{du}{dT}\right|=\frac{1.664\times10^{-6}}{2(2.7)(1.818)}\ \mathrm{K^{-1}}
=1.7\times10^{-7}\ \mathrm{K^{-1}} .
\end{equation}
With $c=0.519$ nm this is a relative displacement of 0.09 fm per kelvin. If this shift were the whole of $p^\varepsilon$, an increase of $u$ at this rate would make the total twice the expansion part, and a decrease would make the total vanish. Thermal vibration can add a further contribution. The expansion part should therefore not be compared with a measured total as if the two were the same quantity.

The distinction in (\ref{improper}) matters here as well. For a rough $P=-0.03$ C/m$^2$, counted from a zinc-blende reference with fixed charge per cell, $-2\alpha_aP=+0.34\ \mu$C/(m$^2$K), one fifth of the expansion part in size. A shift of $P$ by one quantum $e/A$ would change $dP/dT$ by $20\ \mu$C/(m$^2$K) in magnitude, and the meter reading by nothing.

Many GaN devices are films on thick substrates, which break the assumption of zero stress. Suppose that the film stays bonded, does not crack or bend the substrate, and has a free upper surface. Its in-plane expansion is then $\alpha_s$, that of the substrate, while $\sigma_3$ stays zero. Let $\alpha_3'$ be the normal strain per kelvin. Elastic stress comes from the difference between actual and free thermal strain, so the second relation in (\ref{stress}) gives
\begin{align}
0&=2c_{13}(\alpha_s-\alpha_a)+c_{33}(\alpha_3'-\alpha_c),\nonumber\\
\alpha_3'&=\alpha_c-\frac{2c_{13}}{c_{33}}(\alpha_s-\alpha_a),\\
p_{\rm film}&=p^\varepsilon+2e_{31}\alpha_s+e_{33}\alpha_3' .\nonumber
\end{align}
If $\alpha_s=\alpha_a$, the free result returns. For silicon, roughly $\alpha_s=2.6\times10^{-6}$/K; with rough constants $c_{13}=106$ and $c_{33}=398$ GPa, $\alpha_3'=4.8\times10^{-6}$/K. The expansion part becomes $2(-0.34)(2.6)+(0.67)(4.8)=+1.4\ \mu$C/(m$^2$K). With the same material constants, the substrate has reversed its sign: silicon holds back the basal expansion, which weakens the negative term, and the film expands more along $c$, which strengthens the positive one.

For a free crystal heated by 100 K, the expansion part at constant coefficients amounts to $1.0\times10^{11}$ elementary charges per cm$^2$. This is about one hundredth of the rough $10^{13}$ cm$^{-2}$ of electrons at a typical AlGaN/GaN interface, where the polarisation enters through the difference between the two layers. With the less anisotropic expansion coefficients the charge is only about $2\times10^{10}$ cm$^{-2}$, and the field given below falls in proportion. Shifts of the band edges and of the surface barrier with temperature can also change that electron density. The coefficients are not quite constant. If both expansion coefficients follow the Debye heat capacity with a rough Debye temperature of 600 K, they are about 9\% larger at 400 K than at 300 K, and at 100 K they have fallen to 0.32 of the 300 K value. This scaling is an estimate and depends strongly on the Debye temperature: 880 K would give 18\% and 0.16. The two axes need not follow it equally.

With the wire cut, the same charge would produce a field of magnitude $|\Delta S|/(A\epsilon_r\epsilon_0)=0.019$ MV/cm for a relative permittivity of 10. The piezoelectric response of a stress-free crystal adds 2.5\% to the permittivity and lowers the field by about as much. Conduction is far more serious. Charge leaks through a crystal of resistivity $\rho$ in a time $\epsilon_r\epsilon_0\rho$, which is 0.9 ms at $10^9\ \Omega\,$cm. At $0.1\ \Omega\,$cm the formula gives $9\times10^{-14}$ s, which is comparable with the time between carrier collisions, so only its order of magnitude has meaning. The full field builds up only if the heating is much faster than the leakage. Steady heating over a much longer time leaves a fraction of the full field about equal to the leakage time divided by the heating time, which is negligible in conducting n-type GaN. Uneven heating is a further limit. Even in a free crystal, a temperature that varies nonlinearly with position generally creates stresses, which (\ref{main}) leaves out. The numerical output below lists the inputs and intermediate values.

\section*{Table of computed values}
\begin{verbatim}
MODEL CRYSTAL (round parameters, 300 K)
a: 0.32014 nm
c: 0.52435 nm
u: 0.37537 (no unit)
alpha_a: 11.610 1e-6/K
alpha_c: 11.210 1e-6/K
e31 proper: -0.4750 C/m2
e33 proper: 0.9397 C/m2
2 e31 + e33: -0.0103 C/m2
p clamped: 1.26287 uC/(m2 K)
expansion part: -0.49439 uC/(m2 K)
sum of both: 0.76849 uC/(m2 K)
p free, direct: 0.76849 uC/(m2 K)
SHORTED PLATES (point ions, strained cell)
plate charge change: -0.000400 e per cell
change of A P: -0.000400 e per cell
A times change of P: 0.001103 e per cell
GaN INPUTS (rough typical values)
e31: -0.34 C/m2
e33: 0.67 C/m2
alpha_a: 5.6 1e-6/K
alpha_c: 3.2 1e-6/K
c11, c12: 390 and 145 GPa
c13, c33: 106 and 398 GPa
a, c: 0.319 and 0.519 nm
Born charge, rel. permittivity: 2.7 e and 10
GaN RESULTS (thermal-expansion part only)
2 e31 alpha_a: -3.808 uC/(m2 K)
e33 alpha_c: 2.144 uC/(m2 K)
expansion part: -1.664 uC/(m2 K)
expansion part, converted: -0.1664 nC/(cm2 K)
volume term: -0.048 uC/(m2 K)
shape term: -1.616 uC/(m2 K)
temperature rise: 100 K
sheet density for this rise: 1.04e+11 1/cm2
open-circuit field for this rise: 0.0188 MV/cm
GaN NEGLECTED EFFECTS
change if e31 shifts by 0.1 C/m2: 1.120 uC/(m2 K)
du/dT matching expansion part: 1.69e-07 1/K
same as length c du/dT: 0.0880 fm/K
rough P, zinc-blende reference: -0.03 C/m2
-2 alpha_a P for this P: 0.336 uC/(m2 K)
polarisation quantum e/A: 1.818 C/m2
2 alpha_a e/A: 20.36 uC/(m2 K)
silicon alpha (rough): 2.6 1e-6/K
normal expansion, film on Si: 4.798 1e-6/K
expansion part, film on Si: 1.447 uC/(m2 K)
Debye temperature (rough): 600 K
Debye heat ratio 100 K / 300 K: 0.322 (no unit)
Debye heat ratio 400 K / 300 K: 1.085 (no unit)
piezoelectric share of permittivity: 2.54 %
leakage time at 1.0e-01 ohm cm: 8.85e-14 s
leakage time at 1.0e+09 ohm cm: 8.85e-04 s
\end{verbatim}
